# Lifshitz tails for bounded site energies: exponent, constant and logarithm: verification in Python

```python
# RESULT UNDER TEST: Lifshitz tail of a lattice particle with random site energies.
# H = J * (lattice Laplacian, >= 0) + V;  V = 0 with probability p, V = W otherwise.
# N(E) = mean number of states per site up to E, with E measured from the edge.
# Claim: -ln N is of order (J/E)^(d/2); in d = 1 it tends to pi*|ln p|*sqrt(J/E).
# Uniformly distributed V adds a factor ln(W/E).
# J = hbar^2/(2 m a^2), a = lattice spacing, d = dimension. Tests use J = 1.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigvalsh
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import eigsh
from scipy.special import gamma, jn_zeros
from scipy.stats import binom

rng = np.random.default_rng(12345)


def free_box(side, dim):
    """Graph Laplacian of a cubic box with no bonds leaving it."""
    path = 2 * np.eye(side) - np.eye(side, k=1) - np.eye(side, k=-1)
    path[0, 0] = path[-1, -1] = 1
    total = path
    for _ in range(dim - 1):
        total = np.kron(total, np.eye(side)) + np.kron(np.eye(len(total)), path)
    return total


def lattice_ball(radius_sq, dim):
    """Site number and lowest kinetic energy of a clear ball, psi = 0 outside."""
    reach = int(np.floor(np.sqrt(radius_sq)))
    axes = np.meshgrid(*([np.arange(-reach, reach + 1)] * dim), indexing="ij")
    inside = sum(x**2 for x in axes) <= radius_sq
    n = int(inside.sum())
    index = -np.ones(inside.shape, dtype=int)
    index[inside] = np.arange(n)
    rows, cols = [], []
    for axis in range(dim):
        moved = np.moveaxis(index, axis, 0)
        left, right = moved[:-1], moved[1:]
        bond = (left >= 0) & (right >= 0)
        rows.append(left[bond])
        cols.append(right[bond])
    r, c = np.concatenate(rows), np.concatenate(cols)
    hop = coo_matrix((np.ones(len(r)), (r, c)), shape=(n, n)).tocsr()
    hop = hop + hop.T
    if n < 60:
        top = eigvalsh(hop.toarray())[-1]
    else:
        top = eigsh(hop, k=1, which="LA", v0=np.ones(n), tol=1e-8,
                    return_eigenvectors=False)[0]
    return n, 2 * dim - top


# --- Bracketing of the number of states in random two-dimensional boxes ---
side, block, p_box, w_box = 28, 3, 0.8, 4.0
e_box = 4 * (1 - np.cos(np.pi / (block + 1)))
bracket_rows = []
for _ in range(4):
    v = np.where(rng.random((side, side)) < p_box, 0.0, w_box)
    levels = eigvalsh(free_box(side, 2) + np.diag(v.ravel()))
    count = int(np.sum(levels <= e_box + 1e-9))
    clear = sum(int(np.all(v[i:i + block, j:j + block] == 0))
                for i in range(0, side, block + 1)
                for j in range(0, side, block + 1))
    free_count = 0
    for i in range(0, side, 7):
        for j in range(0, side, 7):
            part = np.diag(v[i:i + 7, j:j + 7].ravel())
            free_count += int(np.sum(eigvalsh(free_box(7, 2) + part)
                                     <= e_box + 1e-9))
    assert clear <= count <= free_count
    bracket_rows.append((clear, count, free_count))
assert max(row[0] for row in bracket_rows) > 0

# --- Temple bound for the lowest level of a free block ---
temple_ratios = []
for dim, length in ((1, 30), (2, 10), (3, 5)):
    kinetic = free_box(length, dim)
    gap = 2 * (1 - np.cos(np.pi / length))
    spectrum = eigvalsh(kinetic)
    assert abs(spectrum[1] - gap) < 1e-10 and gap >= 4 / length**2
    for density in (0.05, 0.3, 0.7):
        for _ in range(5):
            bad = rng.random(length**dim) < density
            bad[0] = True
            cut = np.where(bad, gap / 3, 0.0)
            low_cut = eigvalsh(kinetic + np.diag(cut))[0]
            low_full = eigvalsh(kinetic + np.diag(4.0 * bad))[0]
            assert low_full >= low_cut - 1e-11
            temple_ratios.append(low_cut / cut.mean())
assert min(temple_ratios) >= 0.5 and max(temple_ratios) <= 1 + 1e-9


# --- Probability bounds against exact binomial sums ---
def relative_entropy(x, q):
    return x * np.log(x / q) + (1 - x) * np.log((1 - x) / (1 - q))


for q in (0.1, 0.5, 0.8):
    for n in (10, 64, 343):
        exact = binom.cdf(np.floor(n * q / 2), n, q)
        assert exact <= np.exp(-n * relative_entropy(q / 2, q)) * (1 + 1e-10)
for s in (0.01, 0.05, 0.2):
    for n in (9, 64, 125):
        exact = binom.sf(np.ceil(n / 2) - 1, n, s)
        assert exact <= 2.0**n * s**(n / 2) * (1 + 1e-10)

# --- Geometric constant of a clear ball from lattice eigenvalues ---
ball_constant, ball_fitted, cube_constant = {}, {}, {}
for dim, radii in ((2, np.arange(15, 61, 5)), (3, np.arange(8, 27, 2))):
    zero = jn_zeros(0, 1)[0] if dim == 2 else np.pi
    omega = np.pi**(dim / 2) / gamma(dim / 2 + 1)
    ball_constant[dim] = omega * zero**dim
    cube_constant[dim] = (dim * np.pi**2)**(dim / 2)
    data = [lattice_ball(float(r)**2, dim) for r in radii]
    n_ball = np.array([x[0] for x in data], dtype=float)
    e_ball = np.array([x[1] for x in data])
    # The effective wall position shifts the radius by a fixed length.
    line = np.polyfit(n_ball**(-1 / dim),
                      1 / (np.sqrt(e_ball) * n_ball**(1 / dim)), 1)
    ball_fitted[dim] = line[1]**(-dim)
    assert abs(ball_fitted[dim] / ball_constant[dim] - 1) < 0.03
    assert ball_constant[dim] < cube_constant[dim]

# --- One dimension: level count of a segment with shared W sites ---
w_chain, p_chain = 4.0, 0.5
for run in (0, 1, 4, 11, 30):
    size = run + 2
    k_mat = free_box(size, 1)
    k_mat[0, 0] += w_chain / 2
    k_mat[-1, -1] += w_chain / 2
    mass = np.eye(size)
    mass[0, 0] = mass[-1, -1] = 0.5
    segment_levels = eigh(k_mat, mass, eigvals_only=True)
    for theta in np.linspace(0.037, 1.53, 41):
        alpha = np.arctan(w_chain / (2 * np.sin(theta)))
        formula = int(np.floor((theta * (run + 1) - 2 * alpha) / np.pi)) + 1
        direct = np.sum(segment_levels <= 2 * (1 - np.cos(theta)))
        assert formula == direct


def chain_bounds(energy, p, w):
    theta = np.arccos(1 - energy / 2)
    alpha = np.arctan(w / (2 * np.sin(theta)))
    k = np.arange(1, 300)
    lower = (1 - p) * np.sum(p**(np.ceil(k * np.pi / theta) - 1))
    shared = ((k - 1) * np.pi + 2 * alpha) / theta
    upper = (1 - p) * np.sum(p**(np.ceil(shared) - 1))
    return lower, upper


def sampled_count(energy, draw, chains=4000, steps=5000, burn=100):
    """Fraction of negative pivots of H - E along long random chains."""
    pivot = np.full(chains, 2.0)
    negative = 0
    for step in range(steps + burn):
        pivot = 2 + draw(chains) - energy - 1 / pivot
        if step >= burn:
            negative += np.count_nonzero(pivot < 0)
    total = chains * steps
    return negative / total, np.sqrt(max(negative, 1)) / total


def two_valued(n):
    return np.where(rng.random(n) < p_chain, 0.0, w_chain)


chain_rows = []
for energy in (0.3, 0.15, 0.08, 0.05):
    low, high = chain_bounds(energy, p_chain, w_chain)
    value, sigma = sampled_count(energy, two_valued)
    slack = 5 * sigma + 1e-3 * value
    assert low - slack <= value <= high + slack
    chain_rows.append((energy, low, value, sigma, high))
limit_1d = np.pi * abs(np.log(p_chain))
limit_rows = []
for energy in (1e-2, 1e-3, 1e-4):
    low, high = chain_bounds(energy, p_chain, w_chain)
    limit_rows.append((energy, -np.sqrt(energy) * np.log(high),
                       -np.sqrt(energy) * np.log(low)))
assert all(abs(x / limit_1d - 1) < 0.02 for x in limit_rows[-1][1:])


# --- Uniform site energies on [0, 1]: waiting time for a negative pivot ---
def mean_wait(energy):
    """Mean number T of sites from a hard wall to the first negative pivot.

    The state is x = 1/pivot. A hard wall is x = 0. After a negative pivot
    x < 0 delays the next one by at most one site: 1/(T+1) <= N <= 1/T.
    All propagated probabilities are sums of nonnegative terms.
    """
    u = np.linspace(np.arcsinh(-20), np.arcsinh(44), 1600)
    x = 1 + 0.05 * np.sinh(u)
    x[0] = 0.0
    t, weight = np.polynomial.legendre.leggauss(100)
    t = (t + 1) / 2
    weight = weight / 2 * 4 * t**3
    new_pivot = 2 + t[None, :]**4 - energy - x[:, None]
    alive = new_pivot > 0
    target = np.minimum(1 / np.where(alive, new_pivot, 1.0), x[-1])
    j = np.clip(np.searchsorted(x, target) - 1, 0, len(x) - 2)
    frac = (target - x[j]) / (x[j + 1] - x[j])
    live_weight = np.where(alive, weight[None, :], 0.0)

    def advance(values):
        logs = np.log(np.maximum(values, 1e-300))
        inner = np.exp(logs[j] * (1 - frac) + logs[j + 1] * frac)
        return np.einsum("ij,ij->i", live_weight, inner)

    hit = np.where(alive, 0.0, weight[None, :]).sum(axis=1)
    survive = np.ones(len(x))
    wait, rate, old_rate = 0.0, 0.0, 0.0
    for _ in range(int(2 * np.pi / np.sqrt(energy)) + 40):
        wait += survive[0]
        old_rate, rate = rate, hit[0] / survive[0]
        hit, survive = advance(hit), advance(survive)
    assert rate > 1e-290, "tail below the number range"
    assert abs(rate / old_rate - 1) < 1e-4, "waiting rate not converged"
    return wait + survive[0] / rate


uniform_energies = np.array([0.16, 0.04, 0.01, 0.0025])
uniform_wait = np.array([mean_wait(e) for e in uniform_energies])
uniform_n = 1 / uniform_wait
sample_u, sigma_u = sampled_count(uniform_energies[0], rng.random)
slack_u = 5 * sigma_u + 0.03 * sample_u  # sampling plus grid and quadrature error
assert 1 / (uniform_wait[0] + 1) - slack_u <= sample_u <= uniform_n[0] + slack_u
scaled_u = -np.sqrt(uniform_energies) * np.log(uniform_n)
log_slopes = np.diff(scaled_u) / np.log(4)
# Slow corrections of relative order 1/ln(W/E) permit only a broad window.
assert np.all(log_slopes[1:] > 0.5 * np.pi)
assert np.all(log_slopes[1:] < 2 * np.pi)

# --- Worked three-dimensional example ---
# S is the leading cost of an isolated clear ball. It describes -ln N only far
# below the ordinary band edge, and none of the energies here is that low.
mass_ratio, spacing, p_example = 0.3, 0.5e-9, 0.9
hop_ev = sc.hbar**2 / (2 * mass_ratio * sc.m_e * spacing**2) / sc.e
prefactor = ball_constant[3] * abs(np.log(p_example))


def leading_exponent(energy_ev):
    return prefactor * (hop_ev / energy_ev)**1.5


example_rows = []
for energy_ev in (0.05, 0.10, 0.20):
    low_r2, high_r2 = 0, 400
    while high_r2 - low_r2 > 1:
        middle = (low_r2 + high_r2) // 2
        if lattice_ball(middle, 3)[1] * hop_ev <= energy_ev:
            high_r2 = middle
        else:
            low_r2 = middle
    sites, ground = lattice_ball(high_r2, 3)
    assert ground * hop_ev <= energy_ev
    cell = (2 * int(np.floor(np.sqrt(high_r2))) + 2)**3
    log_bound = sites * np.log10(p_example) - np.log10(cell)
    exponent = leading_exponent(energy_ev)
    tail_energy = 2 * energy_ev / (3 * exponent)
    h = 1e-5 * energy_ev
    slope = -(leading_exponent(energy_ev + h)
              - leading_exponent(energy_ev - h)) / (2 * h)
    assert abs(slope * tail_energy - 1) < 1e-6
    radius_nm = np.pi * spacing * np.sqrt(hop_ev / energy_ev) * 1e9
    example_rows.append((energy_ev * 1e3, radius_nm, sites, ground * hop_ev * 1e3,
                         log_bound, exponent, tail_energy * 1e3))

print("2D boxes: side 28 sites, p = %.1f, W/J = %.1f, E/J = %.4f"
      % (p_box, w_box, e_box))
for row in bracket_rows:
    print("  clear blocks %d <= states %d <= free-block states %d" % row)
print("Temple test, E1/<V'>: min %.4f, max %.4f (bound 0.5)"
      % (min(temple_ratios), max(temple_ratios)))
for dim in (2, 3):
    print("d=%d: ball constant %.3f, lattice fit %.3f, cube %.3f"
          % (dim, ball_constant[dim], ball_fitted[dim], cube_constant[dim]))
print("1D chain: p = %.1f, W/J = %.1f" % (p_chain, w_chain))
for row in chain_rows:
    print("  E/J %.2f: lower %.4e, sampled N %.4e +- %.1e, upper %.4e" % row)
print("1D limit pi*|ln p| = %.4f" % limit_1d)
for row in limit_rows:
    print("  E/J %.0e: -sqrt(E/J) ln N between %.4f and %.4f" % row)
print("1D uniform V on [0,W], W/J = 1; N from the waiting time, N = 1/T")
print("  E/J %.2f: sampled N %.4e +- %.1e, 1/(T+1) = %.4e"
      % (uniform_energies[0], sample_u, sigma_u, 1 / (uniform_wait[0] + 1)))
for energy, n_value, scaled in zip(uniform_energies, uniform_n, scaled_u):
    print("  E/J %.4f: N %.3e, -sqrt(E/J) ln N = %.3f"
          % (energy, n_value, scaled))
print("  slopes against ln(W/E): " + ", ".join("%.3f" % s for s in log_slopes))
print("3D example: m/m_e = %.1f, a = %.1f nm, p = %.1f"
      % (mass_ratio, spacing * 1e9, p_example))
print("  J = %.4f eV, ball constant times |ln p| = %.3f" % (hop_ev, prefactor))
for row in example_rows:
    print("  E = %.0f meV: continuum ball radius %.3f nm" % row[:2])
    print("    smallest lattice ball %d sites, its level %.2f meV" % row[2:4])
    print("    rigorous log10 N per site >= %.2f" % row[4])
    print("    isolated-ball form, not N at this energy: S %.2f, energy scale %.4f meV" % row[5:])
print("all tests passed")
```

Running it gives:

```
2D boxes: side 28 sites, p = 0.8, W/J = 4.0, E/J = 1.1716
  clear blocks 7 <= states 65 <= free-block states 100
  clear blocks 6 <= states 61 <= free-block states 91
  clear blocks 4 <= states 62 <= free-block states 92
  clear blocks 4 <= states 62 <= free-block states 91
Temple test, E1/<V'>: min 0.9598, max 0.9985 (bound 0.5)
d=2: ball constant 18.168, lattice fit 18.168, cube 19.739
d=3: ball constant 129.879, lattice fit 130.500, cube 161.113
1D chain: p = 0.5, W/J = 4.0
  E/J 0.30: lower 1.5877e-02, sampled N 1.6524e-02 +- 2.9e-05, upper 3.1746e-02
  E/J 0.15: lower 1.9608e-03, sampled N 3.9216e-03 +- 1.4e-05, upper 3.9216e-03
  E/J 0.08: lower 2.4426e-04, sampled N 4.8630e-04 +- 4.9e-06, upper 4.8852e-04
  E/J 0.05: lower 3.0519e-05, sampled N 6.2400e-05 +- 1.8e-06, upper 6.1039e-05
1D limit pi*|ln p| = 2.1776
  E/J 1e-02: -sqrt(E/J) ln N between 2.1488 and 2.2181
  E/J 1e-03: -sqrt(E/J) ln N between 2.1700 and 2.1919
  E/J 1e-04: -sqrt(E/J) ln N between 2.1765 and 2.1834
1D uniform V on [0,W], W/J = 1; N from the waiting time, N = 1/T
  E/J 0.16: sampled N 3.7000e-06 +- 4.3e-07, 1/(T+1) = 3.6324e-06
  E/J 0.1600: N 3.632e-06, -sqrt(E/J) ln N = 5.010
  E/J 0.0400: N 1.311e-22, -sqrt(E/J) ln N = 10.077
  E/J 0.0100: N 6.838e-67, -sqrt(E/J) ln N = 15.235
  E/J 0.0025: N 2.730e-177, -sqrt(E/J) ln N = 20.328
  slopes against ln(W/E): 3.655, 3.721, 3.674
3D example: m/m_e = 0.3, a = 0.5 nm, p = 0.9
  J = 0.5080 eV, ball constant times |ln p| = 13.684
  E = 50 meV: continuum ball radius 5.007 nm
    smallest lattice ball 3887 sites, its level 49.15 meV
    rigorous log10 N per site >= -181.76
    isolated-ball form, not N at this energy: S 443.15, energy scale 0.0752 meV
  E = 100 meV: continuum ball radius 3.540 nm
    smallest lattice ball 1309 sites, its level 98.57 meV
    rigorous log10 N per site >= -63.33
    isolated-ball form, not N at this energy: S 156.68, energy scale 0.4255 meV
  E = 200 meV: continuum ball radius 2.503 nm
    smallest lattice ball 437 sites, its level 194.90 meV
    rigorous log10 N per site >= -23.00
    isolated-ball form, not N at this energy: S 55.39, energy scale 2.4070 meV
all tests passed
```
